**Detectivity of an ideal photodiode and photoconductor under background noise**

The program tests the result $D^*=\sqrt{\eta/(2F\Phi)}/h\nu$, where $\eta$ is the quantum efficiency, $\Phi$ the background photon flux, $h\nu$ the signal photon energy and $F=\langle Q^2\rangle/\langle Q\rangle^2$ for the charge $Q$ delivered per carrier. A diode has $F=1$; a photoconductor with one-step random recombination has $F=2$, which gives the ratio $\sqrt2$. The program asserts that a master equation for the carrier number gives an input noise of four times the generation rate, for linear recombination and, within 2%, for quadratic recombination. It asserts that simulated pulse trains reproduce $F$ within 5% for exponential, equal and uniform lives and for the diode, and that detectivities taken from the simulated noise agree with the formulas within 2.5%. It also checks the thinning of a Poisson stream, the background flux against a series, and the contact-loss calculation against its drift-only limit. For rough long-wave HgCdTe values the output gives $8.51\times10^{10}$ and $6.02\times10^{10}$ cm√Hz/W. Contact losses change the ratio from 1.414 to 1.407, and the sizes of other neglected effects are printed as well.

## Numerical verification

```python
"""
Result under test: with background noise only, a photodiode has a detectivity
sqrt(2) times that of a photoconductor of equal quantum efficiency, because
random recombination makes the charge delivered per carrier random.
  D*(diode)          = sqrt(eta / (2 flux)) / photon_energy
  D*(photoconductor) = sqrt(eta / (4 flux)) / photon_energy
Symbols: eta quantum efficiency; flux background photons per area and time;
g carrier generation rate; tau mean carrier life; T life of one carrier;
F = <Q^2>/<Q>^2 for the charge Q delivered by one carrier.
All noise spectra are one-sided. Lengths are in cm unless named otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.stats import binom, poisson

q, k_B, h, c = const.e, const.k, const.h, const.c
rng = np.random.default_rng(12345)


# ---------- carrier number as a birth-death process ----------
def noise_and_response(g, death_rate, omegas):
    """Number spectrum and response to a modulated generation rate."""
    size = len(death_rate)
    n = np.arange(size)
    log_p = np.concatenate(([0.0], np.cumsum(np.log(g / death_rate[1:]))))
    p = np.exp(log_p - log_p.max())
    p /= p.sum()
    birth = np.diag(np.ones(size - 1), -1) - np.eye(size)
    birth[-1, -1] = 0.0
    death = np.diag(death_rate[1:], 1) - np.diag(death_rate)
    generator = g * birth + death
    start = (n - n @ p) * p
    kick = birth @ p
    spectra, responses = [], []
    for omega in omegas:
        matrix = 1j * omega * np.eye(size) - generator
        solution = np.linalg.solve(matrix, np.column_stack((start, kick)))
        spectra.append(4 * (n @ solution[:, 0]).real)
        responses.append(n @ solution[:, 1])
    return np.array(spectra), np.array(responses)


omegas = np.array([0.1, 1.0, 10.0])        # in units of 1/tau
g_lin = 40.0                               # carriers per tau
S_lin, H_lin = noise_and_response(g_lin, np.arange(141.0), omegas)
assert np.allclose(S_lin, 4 * g_lin / (1 + omegas**2), rtol=1e-6)
assert np.allclose(H_lin, 1 / (1 + 1j * omegas), rtol=1e-6)
input_lin = S_lin / abs(H_lin)**2 / g_lin
assert np.allclose(input_lin, 4, rtol=1e-6)

# Quadratic recombination; finite carrier number leaves errors of order 1/N.
N_quad = 100.0
g_quad = N_quad / 2
S_quad, H_quad = noise_and_response(
    g_quad, np.arange(261.0)**2 / (2 * N_quad), omegas)
input_quad = S_quad / abs(H_quad)**2 / g_quad
assert np.allclose(input_quad, 4, rtol=0.02)

# ---------- random loss before collection leaves a Poisson stream ----------
eta = 0.7
photons = np.arange(121)
counts = np.arange(121)
p_count = binom.pmf(counts[:, None], photons[None, :], eta) @ poisson.pmf(
    photons, 30)
mean_count = counts @ p_count
fano_thinned = ((counts - mean_count)**2 @ p_count) / mean_count
assert abs(fano_thinned - 1) < 1e-8

# ---------- simulated pulse trains ----------
window, n_windows, rate = 100.0, 20000, 2.0    # time unit: tau
mean_number = rate * window


def simulate(draw_lives):
    """Return on-time per window and number of arrivals per window."""
    total = rng.poisson(mean_number * n_windows)
    arrival = rng.random(total) * window * n_windows
    life = draw_lives(total)
    index = np.minimum((arrival // window).astype(int), n_windows - 1)
    inside = np.minimum(life, (index + 1) * window - arrival)
    charge = np.bincount(index, inside, n_windows + 1)
    charge += np.bincount(index + 1, life - inside, n_windows + 1)
    number = np.bincount(index, minlength=n_windows)
    return charge[1:n_windows], number[1:n_windows]


def relative_rms(sample):
    return sample.std() / sample.mean()


charge_exp, number_diode = simulate(lambda m: rng.exponential(1.0, m))
charge_equal, _ = simulate(np.ones)
charge_uniform, _ = simulate(lambda m: 2 * rng.random(m))
F_exp, F_equal, F_uniform, F_diode = [
    mean_number * relative_rms(s)**2
    for s in (charge_exp, charge_equal, charge_uniform, number_diode)]
# Sampling error of a variance is 1 %, window edges add at most 1 %.
for found, expected in ((F_exp, 2), (F_equal, 1), (F_uniform, 4 / 3),
                        (F_diode, 1)):
    assert abs(found / expected - 1) < 0.05

# ---------- example: rough typical long-wave HgCdTe values ----------
T_det, T_bg = 77.0, 300.0                  # K
cutoff_um, half_angle_deg = 10.0, 30.0
length, thickness = 250e-4, 10e-4          # square element, cm
tau = 1e-6                                 # s
mu_e, mu_h = 1e5, 500.0                    # cm2/Vs
n0, field = 5e14, 10.0                     # cm-3, V/cm
area = length**2
photon_energy = h * c / (cutoff_um * 1e-6)


# Background flux: integrate radiance over wavelength and over the cone.
def photon_radiance(lam_um):
    lam = lam_um * 1e-6
    return 2 * c / lam**4 / np.expm1(h * c / (lam * k_B * T_bg)) * 1e-6


radiance = quad(photon_radiance, 1.0, cutoff_um, epsrel=1e-10)[0]
cone = quad(lambda a: 2 * np.pi * np.cos(a) * np.sin(a), 0,
            np.radians(half_angle_deg))[0]
flux = radiance * cone * 1e-4              # photons / (cm2 s)
x_c = photon_energy / (k_B * T_bg)
m = np.arange(1, 40)
series = np.sum(np.exp(-m * x_c) * (x_c**2 / m + 2 * x_c / m**2 + 2 / m**3))
flux_series = (2 * np.pi * (k_B * T_bg)**3 / (h**3 * c**2) * series
               * np.sin(np.radians(half_angle_deg))**2 * 1e-4)
assert abs(flux / flux_series - 1) < 1e-6

g = eta * flux * area
gain = tau * (mu_e + mu_h) * field / length
I_diode = q * g
I_pc = gain * I_diode
S_diode = 2 * q * I_diode
S_pc = 4 * q * gain * I_pc
resp_diode = q * eta / photon_energy
resp_pc = gain * resp_diode
D_diode = np.sqrt(eta / (2 * flux)) / photon_energy
D_pc = np.sqrt(eta / (4 * flux)) / photon_energy


# Detectivity from its definition, using the simulated window charges:
# the power that shifts the mean by one rms, in bandwidth 1/(2 window).
def detectivity_from_sample(sample):
    window_seconds = mean_number / g
    nep_total = relative_rms(sample) * flux * area * photon_energy
    return np.sqrt(area / (2 * window_seconds)) / nep_total


D_diode_sim = detectivity_from_sample(number_diode)
D_pc_sim = detectivity_from_sample(charge_exp)
assert abs(D_diode_sim / D_diode - 1) < 0.025
assert abs(D_pc_sim / D_pc - 1) < 0.025
assert abs(resp_pc * np.sqrt(area / S_pc) / D_pc - 1) < 1e-10
assert abs(resp_diode * np.sqrt(area / S_diode) / D_diode - 1) < 1e-10

# ---------- neglected effects ----------
drift = mu_h * field
diffusion = mu_h * k_B * T_det / q


def residence_moments(D):
    """Mean T/tau and F when holes recombine or reach either contact."""
    points = 4000
    step = length / (points + 1)
    bands = np.zeros((3, points))
    bands[0, 1:] = D / step**2 + drift / (2 * step)
    bands[1] = -2 * D / step**2 - 1 / tau
    bands[2, :-1] = D / step**2 - drift / (2 * step)
    first = solve_banded((1, 1), bands, -np.ones(points))
    second = solve_banded((1, 1), bands, -2 * first)
    mean1, mean2 = first.sum() / (points + 1), second.sum() / (points + 1)
    return mean1 / tau, mean2 / mean1**2


transit = length / drift
a = transit / tau
mean_drift = quad(lambda t: np.exp(-t) * (1 - t / a), 0, a)[0]
square_drift = quad(lambda t: 2 * t * np.exp(-t) * (1 - t / a), 0, a)[0]
F_drift = square_drift / mean_drift**2
life_ratio, F_sweep = residence_moments(diffusion)
_, F_small_diffusion = residence_moments(diffusion / 50)
assert abs(F_small_diffusion / F_drift - 1) < 0.005

excess = g * tau / (area * thickness)
n_total = n0 + excess
conductance = q * n_total * mu_e * thickness       # square element
resistance = 1 / conductance
bias = field * length
johnson = 4 * k_B * T_det / resistance / S_pc
amp_nV = 1.0
amplifier = (amp_nV * 1e-9 / resistance)**2 / S_pc
m_e, m_hole = 0.01, 0.5                            # rough, free-electron masses


def band_density(mass):
    return 2 * (2 * np.pi * mass * const.m_e * k_B * T_det / h**2)**1.5 * 1e-6


p0 = (band_density(m_e) * band_density(m_hole)
      * np.exp(-photon_energy / (k_B * T_det)) / n0)
R0A = 300.0                                        # ohm cm2, rough
diode_johnson = 4 * k_B * T_det * area / R0A / S_diode
f_signal, f_corner = 20e3, 1e3                     # Hz, corner rough
bunch = quad(lambda x: x**2 / np.expm1(x)**2, x_c, 60)[0] / quad(
    lambda x: x**2 / np.expm1(x), x_c, 60)[0]
heat = bias**2 / resistance / area

# ---------- output ----------
print("Input noise / g, linear recombination, omega*tau = 0.1, 1, 10:",
      np.round(input_lin, 4))
print("Input noise / g, quadratic recombination, same omegas:",
      np.round(input_quad, 4))
print(f"Variance/mean of count after random loss: {fano_thinned:.6f}")
print(f"Simulated F, exponential lives: {F_exp:.3f}")
print(f"Simulated F, equal lives: {F_equal:.3f}")
print(f"Simulated F, uniform lives: {F_uniform:.3f}")
print(f"Simulated F, diode: {F_diode:.3f}")
print(f"Detector, background temperature: {T_det:.0f}, {T_bg:.0f} K")
print(f"Cutoff and signal wavelength: {cutoff_um:.1f} um")
print(f"Photon energy: {photon_energy / q:.4f} eV = {photon_energy:.4e} J")
print(f"Half-angle of view: {half_angle_deg:.0f} deg")
print(f"Side, thickness: {length*1e4:.0f}, {thickness*1e4:.0f} um")
print(f"Area: {area:.3e} cm2")
print(f"Quantum efficiency: {eta:.2f}")
print(f"Carrier lifetime: {tau*1e6:.2f} us")
print(f"Electron, hole mobility: {mu_e:.0f}, {mu_h:.0f} cm2/Vs")
print(f"Doping density: {n0:.2e} cm-3")
print(f"Field: {field:.1f} V/cm; bias: {bias:.3f} V")
print(f"Background photon flux: {flux:.4e} cm-2 s-1")
print(f"Generation rate g: {g:.4e} s-1")
print(f"Mean number of background carriers: {g*tau:.3e}")
print(f"Photoconductive gain: {gain:.2f}")
print(f"Diode background current: {I_diode*1e6:.3f} uA")
print(f"Photoconductor background current: {I_pc*1e6:.1f} uA")
print(f"Diode noise: {np.sqrt(S_diode)*1e12:.3f} pA/sqrt(Hz)")
print(f"Photoconductor noise: {np.sqrt(S_pc)*1e12:.2f} pA/sqrt(Hz)")
print(f"Diode responsivity: {resp_diode:.3f} A/W")
print(f"Photoconductor responsivity: {resp_pc:.1f} A/W")
print(f"D* diode: {D_diode:.4e} cm sqrt(Hz)/W")
print(f"D* photoconductor: {D_pc:.4e} cm sqrt(Hz)/W")
print(f"D* ratio: {D_diode/D_pc:.4f}")
print(f"D* diode, simulated: {D_diode_sim:.3e} cm sqrt(Hz)/W")
print(f"D* photoconductor, simulated: {D_pc_sim:.3e} cm sqrt(Hz)/W")
print(f"D* ratio, simulated: {D_diode_sim/D_pc_sim:.3f}")
print(f"Hole transit time over full length: {transit*1e6:.2f} us")
print(f"Hole diffusion length: {np.sqrt(diffusion*tau)*1e4:.1f} um")
print(f"F with sweep-out, drift only: {F_drift:.3f}")
print(f"F with sweep-out and diffusion: {F_sweep:.3f}")
print(f"Mean life / tau with sweep-out and diffusion: {life_ratio:.3f}")
print(f"D* ratio with sweep-out and diffusion: {np.sqrt(F_sweep):.3f}")
print(f"Excess density / doping density: {100*excess/n0:.1f} %")
print(f"Photoconductor resistance: {resistance:.1f} ohm")
print(f"Johnson / recombination-type noise power: {100*johnson:.2f} %")
print(f"Amplifier ({amp_nV:.0f} nV/sqrt(Hz)) share: {100*amplifier:.2f} %")
print(f"Thermal / background generation: {100*p0/excess:.3f} %")
print(f"1/f share at {f_signal/1e3:.0f} kHz, corner {f_corner/1e3:.0f} kHz:"
      f" {100*f_corner/f_signal:.1f} %")
print(f"Photon bunching, added diode noise power: {100*eta*bunch:.2f} %")
print(f"Photon bunching, added photoconductor power: {50*eta*bunch:.2f} %")
print(f"Diode Johnson share at R0A = {R0A:.0f} ohm cm2:"
      f" {100*diode_johnson:.2f} %")
print(f"Electron density / band density: {n_total/band_density(m_e):.3f}")
print(f"Joule heating of photoconductor: {heat:.2f} W/cm2")
print("all assertions hold")
```

Printed output:

```
Input noise / g, linear recombination, omega*tau = 0.1, 1, 10: [4. 4. 4.]
Input noise / g, quadratic recombination, same omegas: [4.005  4.004  4.0002]
Variance/mean of count after random loss: 1.000000
Simulated F, exponential lives: 1.959
Simulated F, equal lives: 0.996
Simulated F, uniform lives: 1.367
Simulated F, diode: 1.006
Detector, background temperature: 77, 300 K
Cutoff and signal wavelength: 10.0 um
Photon energy: 0.1240 eV = 1.9864e-20 J
Half-angle of view: 30 deg
Side, thickness: 250, 10 um
Area: 6.250e-04 cm2
Quantum efficiency: 0.70
Carrier lifetime: 1.00 us
Electron, hole mobility: 100000, 500 cm2/Vs
Doping density: 5.00e+14 cm-3
Field: 10.0 V/cm; bias: 0.250 V
Background photon flux: 1.2244e+17 cm-2 s-1
Generation rate g: 5.3569e+13 s-1
Mean number of background carriers: 5.357e+07
Photoconductive gain: 40.20
Diode background current: 8.583 uA
Photoconductor background current: 345.0 uA
Diode noise: 1.658 pA/sqrt(Hz)
Photoconductor noise: 94.28 pA/sqrt(Hz)
Diode responsivity: 5.646 A/W
Photoconductor responsivity: 227.0 A/W
D* diode: 8.5111e+10 cm sqrt(Hz)/W
D* photoconductor: 6.0183e+10 cm sqrt(Hz)/W
D* ratio: 1.4142
D* diode, simulated: 8.485e+10 cm sqrt(Hz)/W
D* photoconductor, simulated: 6.081e+10 cm sqrt(Hz)/W
D* ratio, simulated: 1.395
Hole transit time over full length: 5.00 us
Hole diffusion length: 18.2 um
F with sweep-out, drift only: 1.898
F with sweep-out and diffusion: 1.979
Mean life / tau with sweep-out and diffusion: 0.755
D* ratio with sweep-out and diffusion: 1.407
Excess density / doping density: 17.1 %
Photoconductor resistance: 106.6 ohm
Johnson / recombination-type noise power: 0.45 %
Amplifier (1 nV/sqrt(Hz)) share: 0.99 %
Thermal / background generation: 0.067 %
1/f share at 20 kHz, corner 1 kHz: 5.0 %
Photon bunching, added diode noise power: 0.24 %
Photon bunching, added photoconductor power: 0.12 %
Diode Johnson share at R0A = 300 ohm cm2: 0.32 %
Electron density / band density: 0.179
Joule heating of photoconductor: 0.94 W/cm2
all assertions hold
```
